# Growth of trajectory errors in collision cascades and the need for ensembles: a program that tests the result

```python
"""
Result under test: if every collision multiplies a small trajectory error by
Lambda, a relative error e0 reaches order one after log(1/e0)/log(Lambda)
collisions: sixteen for Lambda = 10 and e0 = 1e-16. After that only ensemble
averages of cascades can be compared between runs with different rounding.

Ion between two fixed atoms: D = distance of the atoms, E = ion energy,
h = impact parameter, R = effective radius (deflection = pi - 2 h / R),
g = D/R - 1, and Lambda + 1/Lambda = 2 g.
Cascade: equal hard spheres of diameter sigma in a rigid box, one atom struck.
Units: nm, eV, fs. The ion trajectories use unit mass, so speed = sqrt(2 E).
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e9      # eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9        # nm
ZBL_C = np.array([0.18175, 0.50986, 0.28022, 0.02817])
ZBL_D = np.array([3.19980, 0.94229, 0.40290, 0.20162])
MASS_H, MASS_SI = 1.008, 28.085                                # u


def zbl(r, z1, z2):
    """ZBL universal potential (eV) and its radial derivative (eV/nm)."""
    a = 0.8854 * BOHR / (z1**0.23 + z2**0.23)
    terms = ZBL_C * np.exp(-ZBL_D * r / a)
    k = z1 * z2 * COULOMB / r
    return k * terms.sum(), -k * (terms * (1 / r + ZBL_D / a)).sum()


def closest(energy, z1, z2):
    return brentq(lambda r: zbl(r, z1, z2)[0] - energy, 1e-4, 2.0, xtol=1e-14)


def effective_radius(energy):
    """R for hydrogen on a fixed silicon atom, from the scattering integral."""
    u0 = 1 / closest(energy, 1, 14)

    def integrand(s):
        r = 1 / (u0 * (1 - s * s))
        return 2 * u0 * s / math.sqrt(1 - zbl(r, 1, 14)[0] / energy)
    return 1 / quad(integrand, 1e-5, 1 - 1e-9, epsrel=1e-8, limit=200)[0]


def growth(g):
    return g + math.sqrt(g * g - 1)


# ---------- hard discs: exact ray tracing ----------
def trace(pos, direc, centres, radius, sqrt, nmax=200):
    """Impact parameters at successive discs, ending with the first miss.

    Direction and normal are rescaled to unit length at every collision:
    otherwise rounding errors of their lengths grow faster than the physical
    sideways error.
    """
    x, y = pos
    ux, uy = direc
    found = []
    for k in range(nmax):
        length = sqrt(ux * ux + uy * uy)
        ux, uy = ux / length, uy / length
        cx, cy = centres[(k + 1) % 2]
        rx, ry = x - cx, y - cy
        b = rx * uy - ry * ux
        found.append(abs(b))
        if abs(b) >= radius:
            break
        s = -(rx * ux + ry * uy) - sqrt(radius * radius - b * b)
        x, y = x + s * ux, y + s * uy
        nx, ny = x - cx, y - cy
        length = sqrt(nx * nx + ny * ny)
        nx, ny = nx / length, ny / length
        dot = ux * nx + uy * ny
        ux, uy = ux - 2 * dot * nx, uy - 2 * dot * ny
    return found


mp.mp.dps = 60
ratio10 = (10 + 1 / 10) / 2 + 1            # D/R for tenfold growth


def perturbed_trace(h0, h_before):
    """Discs of radius 1; incoming ray has height h0 at the second centre."""
    d = mp.mpf("6.05")
    slope = (h0 + h_before) / d
    norm = mp.sqrt(1 + slope**2)
    start = (d / 2, h0 - slope * d / 2)
    return trace(start, (1 / norm, slope / norm),
                 [(mp.mpf(0), mp.mpf(0)), (d, mp.mpf(0))], mp.mpf(1), mp.sqrt)


tiny = mp.mpf(10)**-16
ray = perturbed_trace(tiny, tiny / 10)
b10, b15, b16 = (float(ray[i]) for i in (10, 15, 16))
assert abs(b10 / 1e-6 - 1) < 1e-6
assert abs(b15 / 0.1 - 1) < 0.05           # nonlinear terms enter here
assert 0.5 < b16 < 2.0
shifted = perturbed_trace(tiny, -tiny)     # parallel shift, not growing mode
prefactor = float(shifted[10] / tiny) / 1e10
assert abs(prefactor - (11.1 - 0.1) / 9.9) < 1e-5


def collisions_until_lost(lam, high_precision):
    """Ideal orbit runs on the axis for ever; only rounding can end it."""
    counts = []
    for angle in np.linspace(0.2, 1.3, 21):
        if high_precision:
            c, s = mp.cos(mp.mpf(float(angle))), mp.sin(mp.mpf(float(angle)))
            rad, root = mp.mpf(1), mp.sqrt
            d = (mp.mpf(lam) + 1 / mp.mpf(lam)) / 2 + 1
        else:
            c, s = math.cos(angle), math.sin(angle)
            rad, root = 1.0, math.sqrt
            d = (lam + 1 / lam) / 2 + 1
        path = trace((c * rad, s * rad), (c, s),
                     [(0 * c, 0 * c), (d * c, d * s)], rad, root)
        counts.append(len(path) - 1)
    return float(np.median(counts))


lost_double = collisions_until_lost(10, False)
lost_sixty = collisions_until_lost(10, True)
lost_hundred = collisions_until_lost(100, False)
assert 13 <= lost_double <= 18
assert 55 <= lost_sixty <= 64
assert 6 <= lost_hundred <= 9

# ---------- hydrogen between silicon atoms ----------
lattice = 0.543
bond = math.sqrt(3) / 4 * lattice
target_R = bond / ratio10
E10 = brentq(lambda e: effective_radius(e) - target_R, 2.0, 2000.0, xtol=1e-6)
R10 = effective_radius(E10)


def newton_deflection(energy, b):
    def rhs(t, s):
        r = math.hypot(s[0], s[1])
        f = -zbl(r, 1, 14)[1] / r
        return [s[2], s[3], f * s[0], f * s[1]]
    v = math.sqrt(2 * energy)
    sol = solve_ivp(rhs, (0, 6 / v), [-3, b, v, 0], method="DOP853",
                    rtol=1e-10, atol=1e-13)
    return math.atan2(sol.y[3, -1], -sol.y[2, -1])


b_test = 5e-4
angle_newton = newton_deflection(E10, b_test)
angle_formula = 2 * b_test / R10
assert abs(angle_newton / angle_formula - 1) < 2e-3


def two_centre_growth(energy, d):
    """Growth per collision from linearized motion in both potentials."""
    def rhs(t, s):
        d1, d2 = zbl(s[0], 1, 14)[1], zbl(d - s[0], 1, 14)[1]
        k = -(d1 / s[0] + d2 / (d - s[0]))
        return [s[1], -d1 + d2, s[3], k * s[2], s[5], k * s[4]]

    def back(t, s):
        return s[0] - d / 2
    back.terminal, back.direction = True, -1
    v = math.sqrt(2 * energy)
    sol = solve_ivp(rhs, (0, 5 * d / v), [d / 2, v, 1, 0, 0, 1],
                    method="DOP853", rtol=1e-10, atol=1e-13, events=back)
    assert sol.status == 1
    end = sol.y[:, -1]
    return growth(abs(end[2] + end[5]) / 2)


far = 1.0
lam_far = two_centre_growth(E10, far)
lam_far_formula = growth(far / R10 - 1)
assert abs(lam_far / lam_far_formula - 1) < 0.01
lam_overlap = two_centre_growth(E10, bond)

kept = ((MASS_SI - MASS_H) / (MASS_SI + MASS_H))**2
# Radii of isolated atoms: overlap of the two potentials is left out here.
# It matters at low energy; keeping it raises the final h about a hundredfold.
h_old, h_now, e_now = 1e-17, 1e-16, E10
for _ in range(16):
    g_now = bond / effective_radius(e_now) - 1
    h_old, h_now = h_now, 2 * g_now * h_now - h_old
    e_now *= kept
error_slowing, energy_left = h_now, e_now

speed = math.sqrt(2 * E10 * const.e / (MASS_H * const.atomic_mass))
v_bohr = const.alpha * const.c
density = 8 / lattice**3
stop_e = (8 * math.pi * COULOMB * BOHR * 14 / (1 + 14**(2 / 3))**1.5
          * speed / v_bohr * density)      # Lindhard-Scharff, eV/nm
loss_e = stop_e * bond
wavelength = const.h / (MASS_H * const.atomic_mass * speed) * 1e9

# ---------- many-atom cascade of hard spheres ----------
N_ATOMS, N_RUNS, N_EVENTS, E_HIT = 16, 100, 400, 200.0
box = (N_ATOMS / density)**(1 / 3)
sigma = closest(E_HIT / N_ATOMS, 14, 14)
sigma_cool = closest(1.0, 14, 14)
v_hit = math.sqrt(2 * E_HIT * const.e / (MASS_SI * const.atomic_mass)) * 1e-6
rng = np.random.default_rng(7)
cells = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)])
sites = np.concatenate([cells + 0.25, cells + 0.75]) * box / 2
r_start = sites + rng.uniform(-0.02, 0.02, (N_RUNS, N_ATOMS, 3))
aim = rng.normal(size=(N_RUNS, 3))
aim /= np.linalg.norm(aim, axis=1)[:, None]
side = np.cross(aim, rng.normal(size=(N_RUNS, 3)))
side /= np.linalg.norm(side, axis=1)[:, None]
v_ref = np.zeros((N_RUNS, N_ATOMS, 3))
v_ref[:, 0] = v_hit * aim
v_bit = v_ref.copy()
v_bit[:, 0, 0] = np.nextafter(v_ref[:, 0, 0], np.inf)
v_1e8 = v_ref.copy()
v_1e8[:, 0] += 1e-8 * v_hit * side


def run_cascades(r, v, diameters):
    """Event-driven motion; velocities and times after each pair collision."""
    m = len(r)
    first, second = np.triu_indices(N_ATOMS, 1)
    history = np.zeros((m, N_EVENTS + 1, N_ATOMS, 3))
    clock = np.zeros((m, N_EVENTS + 1))
    history[:, 0] = v
    count, now, rows = np.zeros(m, int), np.zeros(m), np.arange(m)
    gap0 = np.linalg.norm(r[:, first] - r[:, second], axis=2).min(axis=1)
    assert np.all(gap0 > diameters)
    for _ in range(6000):
        dr, dv = r[:, first] - r[:, second], v[:, first] - v[:, second]
        b = np.einsum("mpk,mpk->mp", dr, dv)
        vv = np.einsum("mpk,mpk->mp", dv, dv)
        c = np.einsum("mpk,mpk->mp", dr, dr) - diameters[:, None]**2
        disc = b * b - vv * c
        hit = (b < 0) & (disc > 0)
        denom = np.where(hit, -b + np.sqrt(np.where(hit, disc, 0)), 1.0)
        t_pair = np.where(hit, np.maximum(c, 0) / denom, np.inf)
        safe_v = np.where(v == 0, 1.0, v)
        t_wall = np.where(v > 0, (box - r) / safe_v, -r / safe_v)
        t_wall = np.where(v == 0, np.inf, np.maximum(t_wall, 0)).reshape(m, -1)
        ip, iw = t_pair.argmin(axis=1), t_wall.argmin(axis=1)
        tp, tw = t_pair[rows, ip], t_wall[rows, iw]
        dt = np.minimum(tp, tw)
        r = r + v * dt[:, None, None]
        now += dt
        w = np.nonzero(tw <= tp)[0]
        v[w, iw[w] // 3, iw[w] % 3] *= -1
        p = np.nonzero(tp < tw)[0]
        i, j = first[ip[p]], second[ip[p]]
        n = r[p, i] - r[p, j]
        n /= np.linalg.norm(n, axis=1)[:, None]
        u = np.einsum("pk,pk->p", v[p, i] - v[p, j], n)[:, None]
        v[p, i] -= u * n
        v[p, j] += u * n
        count[p] += 1
        keep = p[count[p] <= N_EVENTS]
        history[keep, count[keep]] = v[keep]
        clock[keep, count[keep]] = now[keep]
        if count.min() >= N_EVENTS:
            return history, clock
    raise AssertionError("cascade did not finish")


diam = np.full(4 * N_RUNS, sigma)
diam[3 * N_RUNS:] *= 1.1
hist, clock = run_cascades(np.concatenate([r_start] * 4),
                           np.concatenate([v_ref, v_bit, v_1e8, v_ref]), diam)
ref, bit, e8, wide = (slice(k * N_RUNS, (k + 1) * N_RUNS) for k in range(4))
energy_drift = np.abs((hist[:, -1]**2).sum(axis=(1, 2)) / v_hit**2 - 1).max()
assert energy_drift < 1e-10


def median_difference(group):
    d = hist[group] - hist[ref]
    return np.median(np.sqrt((d**2).sum(axis=(2, 3))), axis=0) / v_hit


diff_bit, diff_e8 = median_difference(bit), median_difference(e8)
assert diff_bit.max() > 0.5 and diff_e8.max() > 0.5
n_bit, n_e8 = int(np.argmax(diff_bit > 0.5)), int(np.argmax(diff_e8 > 0.5))
assert n_e8 < n_bit
# in the linear regime the last-bit error is near 1e-8 when the 1e-8 one ends
assert abs(math.log10(diff_bit[n_e8]) + 8) < 2
low, high = int(np.argmax(diff_bit > 1e-12)), int(np.argmax(diff_bit > 1e-3))
decades = math.log10(diff_bit[high] / diff_bit[low])
factor_atom = 10**(decades / (2 * (high - low) / N_ATOMS))
time_lost = np.median(clock[ref, n_bit])


def correlation(event):
    return np.corrcoef(hist[ref, event, 0].ravel(),
                       hist[bit, event, 0].ravel())[0, 1]


corr_early, corr_late = correlation(40), correlation(N_EVENTS)
assert corr_early > 0.99 and abs(corr_late) < 0.25

t_ref, t_bit, t_wide = (clock[s, -1] for s in (ref, bit, wide))


def mean_test(a, b):
    d = b - a
    err = d.std(ddof=1) / math.sqrt(len(d))
    return d.mean(), err, d.std(ddof=1)


shift_bit, err_bit, scatter_bit = mean_test(t_ref, t_bit)
shift_wide, err_wide, _ = mean_test(t_ref, t_wide)
assert abs(shift_bit) < 4 * err_bit
assert abs(shift_wide) > 5 * err_wide

print("TENFOLD GROWTH BETWEEN TWO HARD DISCS")
print(f"D/R for tenfold growth: {ratio10:.2f}")
print(f"h/R after 10 collisions from 1e-16: {b10:.4e}")
print(f"h/R after 15 collisions: {b15:.4f}")
print(f"h/R after 16 collisions: {b16:.4f}")
print(f"prefactor for a parallel shift: {prefactor:.4f}")
print(f"collisions until lost, double precision: {lost_double:.0f}")
print(f"collisions until lost, 60 digits: {lost_sixty:.0f}")
print(f"same, double precision, growth 100: {lost_hundred:.0f}")
print("HYDROGEN BETWEEN SILICON NEIGHBOURS (ZBL)")
print(f"lattice constant: {lattice:.3f} nm; bond: {bond:.4f} nm")
print(f"effective radius for tenfold growth: {R10:.5f} nm")
print(f"ion energy for tenfold growth: {E10:.1f} eV")
print(f"closest approach at that energy: {closest(E10, 1, 14):.5f} nm")
print(f"test impact parameter: {b_test:.1e} nm")
print(f"pi - deflection, Newton: {angle_newton:.6f} rad")
print(f"pi - deflection, formula: {angle_formula:.6f} rad")
print(f"growth at D = {far:.1f} nm, linearized motion: {lam_far:.3f}")
print(f"growth at D = {far:.1f} nm, formula: {lam_far_formula:.3f}")
print("NEGLECTED EFFECTS")
print(f"growth at bond length with overlap, E kinetic at midpoint: {lam_overlap:.2f}")
print(f"energy kept per head-on collision: {kept:.4f}")
print(f"energy after 16 collisions: {energy_left:.2f} eV")
print(f"h after 16 slowing collisions, no overlap (start 1e-16): {error_slowing:.2e}")
print(f"electronic loss per bond length: {loss_e:.2f} eV")
print(f"de Broglie wavelength: {wavelength:.5f} nm")
print("HARD-SPHERE CASCADE")
print(f"atoms: {N_ATOMS}; runs per ensemble: {N_RUNS}")
print(f"energy given: {E_HIT:.0f} eV; per atom: {E_HIT / N_ATOMS:.1f} eV")
print(f"density: {density:.2f} nm^-3; box edge: {box:.4f} nm")
print(f"sphere diameter: {sigma:.4f} nm")
print(f"diameter at 1 eV per atom: {sigma_cool:.4f} nm")
print(f"initial relative error, last bit (median): {diff_bit[0]:.2e}")
print(f"pair collisions to difference 0.5, last bit: {n_bit}")
print(f"the same per atom: {2 * n_bit / N_ATOMS:.1f}")
print(f"median time at that point: {time_lost:.0f} fs")
print(f"pair collisions to difference 0.5, from 1e-8: {n_e8}")
print(f"last-bit difference at that count: {diff_bit[n_e8]:.2e}")
print(f"growth factor per collision of each atom: {factor_atom:.2f}")
print(f"velocity correlation after 40 collisions: {corr_early:.6f}")
print(f"velocity correlation after {N_EVENTS}: {corr_late:.3f}")
print(f"mean time for {N_EVENTS} collisions, reference: {t_ref.mean():.1f} fs")
print(f"mean time, last-bit change: {t_bit.mean():.1f} fs")
print(f"shift of mean: {shift_bit:.1f} fs; standard error: {err_bit:.1f} fs")
print(f"scatter of single-run differences: {scatter_bit:.1f} fs")
print(f"mean time, spheres 10 % wider: {t_wide.mean():.1f} fs")
print(f"shift of mean: {shift_wide:.1f} fs; standard error: {err_wide:.1f} fs")
print("all tests passed")
```

Printed output:

```
TENFOLD GROWTH BETWEEN TWO HARD DISCS
D/R for tenfold growth: 6.05
h/R after 10 collisions from 1e-16: 1.0000e-06
h/R after 15 collisions: 0.1000
h/R after 16 collisions: 0.9959
prefactor for a parallel shift: 1.1111
collisions until lost, double precision: 17
collisions until lost, 60 digits: 61
same, double precision, growth 100: 8
HYDROGEN BETWEEN SILICON NEIGHBOURS (ZBL)
lattice constant: 0.543 nm; bond: 0.2351 nm
effective radius for tenfold growth: 0.03886 nm
ion energy for tenfold growth: 38.8 eV
closest approach at that energy: 0.05579 nm
test impact parameter: 5.0e-04 nm
pi - deflection, Newton: 0.025730 rad
pi - deflection, formula: 0.025731 rad
growth at D = 1.0 nm, linearized motion: 49.445
growth at D = 1.0 nm, formula: 49.442
NEGLECTED EFFECTS
growth at bond length with overlap, E kinetic at midpoint: 11.02
energy kept per head-on collision: 0.8662
energy after 16 collisions: 3.90 eV
h after 16 slowing collisions, no overlap (start 1e-16): 1.50e-04
electronic loss per bond length: 0.70 eV
de Broglie wavelength: 0.00459 nm
HARD-SPHERE CASCADE
atoms: 16; runs per ensemble: 100
energy given: 200 eV; per atom: 12.5 eV
density: 49.97 nm^-3; box edge: 0.6841 nm
sphere diameter: 0.1414 nm
diameter at 1 eV per atom: 0.2363 nm
initial relative error, last bit (median): 7.02e-17
pair collisions to difference 0.5, last bit: 104
the same per atom: 13.0
median time at that point: 493 fs
pair collisions to difference 0.5, from 1e-8: 42
last-bit difference at that count: 1.20e-09
growth factor per collision of each atom: 10.42
velocity correlation after 40 collisions: 1.000000
velocity correlation after 400: 0.176
mean time for 400 collisions, reference: 1799.0 fs
mean time, last-bit change: 1800.5 fs
shift of mean: 1.5 fs; standard error: 9.3 fs
scatter of single-run differences: 93.0 fs
mean time, spheres 10 % wider: 1476.9 fs
shift of mean: -322.1 fs; standard error: 11.7 fs
all tests passed
```
